# Competing Breakdown Causes in Low-k Dielectrics: Survival, Hazard and Weibull Plots, part 2

A comb of copper lines, separated by a porous low-k dielectric, is held at constant voltage until it breaks down. The cause is either wear-out of sound dielectric (intrinsic, subscript $i$) or breakdown at a defect (extrinsic, subscript $e$). Each cause has a latent time at which it would break the comb if it acted alone, and the earlier one ends the life. The question is how well a straight line on Weibull axes, drawn through the main population, predicts early failures.

Times $t$ are in hours. The logarithm $\ln$ is natural, and the argument of every logarithm of a time is the time divided by 1 h.

$S$ is the survival probability, $F=1-S$ the failed fraction, $H=-\ln S$ the cumulative hazard and $h=dH/dt$ the hazard rate. For small $H$, $F\approx H$. For independent causes, $S=S_iS_e$, $H=H_i+H_e$ and $h=h_i+h_e$.

A Weibull cause with shape $\beta_k$ and scale $\eta_k$ has $H_k=(t/\eta_k)^{\beta_k}$. With $\Delta=\beta_i-\beta_e>0$, the two cumulative hazards are equal, each with the value $H_x$, at

$$t_x=\left(\frac{\eta_i^{\beta_i}}{\eta_e^{\beta_e}}\right)^{1/\Delta}.$$

A Weibull plot shows $W=\ln H=\ln[-\ln(1-F)]$ against $x=\ln t$. Primes on $W$ denote derivatives with respect to $x$. For two independent Weibull causes,

$$W'=\frac{dW}{dx}=\frac{\beta_iH_i+\beta_eH_e}{H_i+H_e}=w_i\beta_i+w_e\beta_e,\qquad w_k=\frac{H_k}{H},$$

and $W''=w_iw_e\Delta^2\ge0$, so the curve never bends downwards.

The example is a comb with 40 nm line spacing under 20 V, or 5 MV/cm, at 373 K. It has $\beta_i=1.8$, $\eta_i=100$ h, $\beta_e=0.6$ and $\eta_e=20000$ h. These give $t_x=7.07$ h and $H_x=0.0085$, with a failed fraction of 1.7 % at $t_x$. At 100 h, $H_i=1$ and $H_e=0.0416$. The extrinsic cause ends 3.6 % of all lives. Values marked as sampled come from a random sample of two million pairs of latent times.

### Why the straight line is too optimistic

Draw the tangent to the curve at a point $x_0$ in the main population. Because $W''\ge0$, the slope does not decrease with $x$, and so $W'(y)\le W'(x_0)$ for $y<x_0$. For an earlier time $x<x_0$,

$$W(x_0)-W(x)=\int_x^{x_0}W'(y)\,dy\le W'(x_0)(x_0-x).$$

Rearranged, this reads

$$W(x)\ge W(x_0)-W'(x_0)(x_0-x).$$

The right side is the tangent. The true curve lies on or above it, so the true failed fraction is at least as large as the tangent predicts. Since $W$ increases with time, the true curve also reaches a given small fraction no later than the tangent does.

A line through two points $x_1<x_2$ of the curve errs in the same direction below $x_1$. The mean slope between any $x<x_1$ and $x_1$ cannot exceed the mean slope between $x_1$ and $x_2$, so the curve again lies on or above the extended line. These statements concern the distribution itself. A line fitted to a few measured times also carries sampling error, which can have either sign.

Take the tangent where $H=1$, so that $W=0$. For the comb this happens at $t_{63}=97.7$ h, with slope $b=1.751$. The line $W=b\ln(t/t_{63})$ reaches the failed fraction $q$ when

$$b\ln\frac{t_{\text{line}}}{t_{63}}=\ln[-\ln(1-q)]
\quad\Longrightarrow\quad
t_{\text{line}}=t_{63}\,[-\ln(1-q)]^{1/b}.$$

For $q=0.001$ we have $-\ln(1-q)=0.0010005$, and

$$t_{\text{line}}=97.7\ \text{h}\times(0.0010005)^{1/1.751}=1.89\ \text{h}.$$

The true time solves $H_i+H_e=0.0010005$. It is 0.196 h, where the extrinsic cause supplies 0.000987 of the sum. The line overestimates the life by the factor $1.890/0.1957=9.7$. After 1.89 h the true failed fraction is 0.46 %, more than four times the intended value.

A small experiment may give no warning. The extrinsic cause ends 3.6 % of all lives, so among 30 independent combs one expects $30\times0.0364=1.1$ extrinsic failures. The probability of seeing none is $(1-0.0364)^{30}\approx0.33$. Moreover, only about a quarter of the extrinsic failures occur before $t_x$, and the later ones fall among the wear-out failures. The probability that none of 30 combs fails extrinsically before $t_x$ is about 0.78.

### Independence and a shared line spacing

The product law was derived for independent latent times. Process variation can make them dependent. Let the spacing $s$ differ from comb to comb, with a normal distribution of mean 40 nm and standard deviation 1 nm, cut off symmetrically far out in its tails so that $s$ stays well above zero. The voltage is held at 20 V, so a narrow comb has a higher field $E=V/s$, which shortens both latent times. We take an exponential field law for both scales,

$$\eta_k(s)=\eta_k\,e^{-\gamma[E(s)-E_0]},\qquad \gamma=4\ \text{cm/MV},\quad E_0=5\ \text{MV/cm}.$$

A comb with $s=39$ nm has $E=5.13$ MV/cm, and its scales shrink by the factor $e^{-4\times0.128}=0.60$.

At a given spacing the causes remain independent. The average over combs, marked by angle brackets, is

$$S=\langle S_iS_e\rangle=\langle S_i\rangle\langle S_e\rangle+\mathrm{Cov}(S_i,S_e).$$

To find the sign of the covariance, choose two spacings $s$ and $s'$ independently from the same distribution. Multiplying out gives

$$\big\langle[S_i(s)-S_i(s')][S_e(s)-S_e(s')]\big\rangle
=2\langle S_iS_e\rangle-2\langle S_i\rangle\langle S_e\rangle=2\,\mathrm{Cov}(S_i,S_e).$$

Both survival probabilities rise with $s$, so the two brackets never have opposite signs, and the covariance is not negative. A comb that has escaped one cause is more likely to be a wide comb, which also resists the other. At 100 h the true survival is 0.362, and the product of the separately averaged survivals is 0.359.

A sum rule for hazards survives, but its terms change their meaning. Differentiate $S=\langle S_iS_e\rangle$, using $dS_k/dt=-h_kS_k$ at fixed spacing:

$$h=-\frac1S\frac{dS}{dt}=\frac{\langle h_iS_iS_e\rangle}{\langle S_iS_e\rangle}+\frac{\langle h_eS_iS_e\rangle}{\langle S_iS_e\rangle}.$$

Each term is a cause-specific hazard: the rate of failure by one cause among combs that have survived both. The hazard of one cause acting alone would be $\langle h_kS_k\rangle/\langle S_k\rangle$, with an average over different survivors. At 100 h the true hazard is $0.01315\ \text{h}^{-1}$, while the hazards of the isolated causes add to $0.01327\ \text{h}^{-1}$, about 0.9 % more.

The dependence is weak here, but the spread itself has a larger effect on early life. For small $H$, $F\approx\langle H_i\rangle+\langle H_e\rangle$, and each term contains the average of $e^{\beta_k\gamma[E(s)-E_0]}$. This is a convex function of $s$, because $1/s$ is convex for $s>0$ and the exponential function is convex and increasing. Its average is therefore larger than its value at the mean spacing, which is one. The time to 0.1 % failures falls from 0.196 h to 0.178 h, or by 9 %. The averaged causes are no longer Weibull, so the proof that $W''\ge0$ does not apply. With this spread the plot bends downwards in the main population, and the slope at $H=1$ drops to 1.30. The tangent there reaches 0.1 % at 0.48 h. It is still too optimistic, but by a factor of 2.7 in place of 9.7.

### A finite number of defects

The extrinsic Weibull law lets $H_e$ grow without limit, as if every comb would at last fail at a defect. Suppose instead that the number $N$ of defects in a comb follows a Poisson distribution with mean $\mu$, and that each defect independently breaks by time $t$ with probability $G(t)$. The comb survives if all its defects do:

$$S_e=\sum_{N=0}^{\infty}e^{-\mu}\frac{\mu^N}{N!}(1-G)^N=e^{-\mu}e^{\mu(1-G)}=e^{-\mu G}.$$

Thus $H_e=\mu G$, which cannot exceed $\mu$. If $G=1-e^{-(t/\tau)^{\beta_e}}$, the early form is $H_e\approx\mu(t/\tau)^{\beta_e}$. It equals the previous power law when $\tau=\eta_e\mu^{1/\beta_e}$.

For $\mu=0.1$, this choice makes $(t/\tau)^{\beta_e}=0.0416/0.1=0.416$ at 100 h. Then $H_e=0.1\,(1-e^{-0.416})=0.034$, in place of 0.042. The power law overstates the late extrinsic hazard but keeps its early form. With a saturating $H_e$, the plot of the extrinsic cause alone bends downwards. The proof that $W''\ge0$ then no longer applies, and the combined plot need not bend upwards everywhere.

### From stress to use

Let a change of operating conditions multiply both latent times by the same factor $A$. Every cumulative hazard at time $t$ becomes its former value at $t/A$. The crossing moves from $t_x$ to $At_x$, but the failed fraction there remains 1.7 %.

If the factors $A_i$ and $A_e$ differ, replace $\eta_k$ by $A_k\eta_k$ in the crossing formula. The new crossing time is $t_x(A_i^{\beta_i}/A_e^{\beta_e})^{1/\Delta}$. The cumulative hazard of each cause at the crossing becomes

$$H_x'=H_x\left[\frac{A_i^{\beta_i/\Delta}A_e^{-\beta_e/\Delta}}{A_i}\right]^{\beta_i}
=H_x\left(\frac{A_i}{A_e}\right)^{\beta_i\beta_e/\Delta},$$

where $\beta_i/\Delta-1=\beta_e/\Delta$ was used. If the extrinsic life gains less than the intrinsic life, the extrinsic branch reaches up to larger failed fractions.

Consider use at 1 V with the temperature held at 373 K. The field is 0.25 MV/cm, and the exponential law gives

$$A=e^{4\times(5-0.25)}=e^{19}=1.8\times10^8 .$$

Ten years are 87660 h, equivalent to $4.9\times10^{-4}$ h at stress. The cumulative hazards are

$$H_i=\left(\frac{4.9\times10^{-4}}{100}\right)^{1.8}\approx2.8\times10^{-10},\qquad
H_e=\left(\frac{4.9\times10^{-4}}{20000}\right)^{0.6}\approx2.7\times10^{-5}.$$

The predicted failed fraction is $2.7\times10^{-5}$, almost all of it extrinsic. A cause that supplies 3.6 % of the failures at stress exceeds the other by a factor of about $10^5$ in use, because the use period covers such an early part of the distribution.

A product may contain much more line length than a comb. A length of 1000 combs in series survives if every part survives. If the parts are independent and alike, $S$ is raised to the power 1000 and $H$ is multiplied by 1000. The failed fraction becomes $1-(1-2.7\times10^{-5})^{1000}=2.7\,\%$. Both cumulative hazards grow by the same factor, so their crossing time stays fixed. If the parts of one product share a spacing that varies between products, the power must be taken before the average over spacing.

### How far the model can be trusted

The example has the regime of porous SiCOH between copper lines: a spacing of some tens of nanometres, a stress field of several MV/cm and a use field well below 1 MV/cm. The intrinsic shape and the field coefficient $\gamma$ are assumed values, not fits to measured lifetimes. The extrinsic shape and scale depend strongly on the process and are choices made for illustration. The predicted fraction at use is a property of this model, not an observed failure rate.

Of the changes tried here, the one with the largest effect concerns the field law, which is carried from 5 MV/cm down to 0.25 MV/cm. Compare a square-root law, $\ln\eta_k=\text{const}-c\sqrt E$. Equal slope at the stress field requires $c/(2\sqrt{E_0})=\gamma$, or $c=2\gamma\sqrt{E_0}$. With $E_u$ for the use field,

$$\ln A=2\gamma\sqrt{E_0}\left(\sqrt{E_0}-\sqrt{E_u}\right)=8\,(5-1.118)=31.1,$$

in place of 19. The failed fraction after ten years is then multiplied by 0.0007. Since the two laws agree in value and slope at $E_0$, data from a narrow range of stress fields distinguish them poorly.

Other changes, each made alone with the exponential law and one comb length, are smaller:

- If the logarithm of the extrinsic life gain is 10 % smaller, 17.1 in place of 19, the failed fraction rises by the factor $e^{0.6\times1.9}=3.1$.
- If the line is 10 K hotter and both causes have an activation energy of 0.8 eV, a value assumed here, the failed fraction rises by the factor 1.5.

The extrinsic power law is also used at an equivalent stress time far shorter than the time at which the first failure is expected among, say, 30 combs. Longer test lines help, because they multiply $H$ and bring the early part of the distribution within reach, provided that their defects are of the same kind and density. The main computed values are listed in the numerical output below.

## Values computed for the example and the checks

```
stress field: 5 MV/cm
intrinsic shape: 1.8
intrinsic scale: 100 h
extrinsic shape: 0.6
extrinsic scale: 20000 h
S_i at 100 h: 0.36788
S_e at 100 h: 0.95923
S = S_i*S_e at 100 h: 0.35288
S at 100 h, sampled: 0.3526
cumulative hazards cross at: 7.0711 h
failed fraction there: 0.016843
hazards cross at: 2.8306 h
total hazard is least at: 1.5886 h
h_i at hazard crossing: 0.0010394 1/h
h_e at hazard crossing: 0.0010394 1/h
h_i + h_e there: 0.0020788 1/h
total hazard there, sampled: 0.002098 1/h
extrinsic share of all failures: 0.036402
extrinsic share, sampled: 0.036317
Weibull-plot slope at 1 h: 0.70474
Weibull-plot slope at 7.071 h: 1.2
Weibull-plot slope at 100 h: 1.752
largest curvature: 0.36
sampled slope, 0.1 to 1 h: 0.63137
sampled slope, 50 to 200 h: 1.7475
equal shapes, 100 and 150 h: joint scale: 80.369 h
63.2 % failure time: 97.698 h
slope there: 1.7507
true time to 0.1 % failures: 0.19574 h
straight-line time to 0.1 %: 1.8899 h
straight-line life / true life: 9.6554
true failed fraction at that time: 0.0046274
1 nm spread: S at 100 h: 0.3623
1 nm spread: product of marginals: 0.35928
1 nm spread: hazard at 100 h: 0.013147 1/h
1 nm spread: sum of marginal hazards: 0.013271 1/h
1 nm spread: time to 0.1 %: 0.17779 h
H_e at 100 h, power law: 0.041628
H_e at 100 h, 0.1 defects per comb: 0.03405
use field: 0.25 MV/cm
life gain, exponential field law: 1.7848e+08
H_i after 10 years of use: 2.7808e-10
H_e after 10 years of use: 2.7171e-05
failed fraction after 10 years: 2.7171e-05
failures x, square-root field law: 0.00072204
failures x, extrinsic field factor -10 %: 3.1267
failures x, 10 K hotter, 0.8 eV: 1.4769
failed fraction, 1000 x line length: 0.026805
```
